# Residual resistivity and Nordheim's rule in the coherent-potential approximation: verification in Python

```python
# CPA conductivity of a single-band binary alloy (Hartree atomic units, spin factor 2).
# H = H0 + sum_n V_n|n><n|, V_n = (1-x)d with probability x, -x d otherwise; w = x(1-x)d^2.
# S(z): CPA self-energy (<t>=0), zeta = z-S, F = site-diagonal averaged Green function.
# Under test: sigma = (2 pi/Omega0) B, B = (1/N) sum_k v_x^2 A_k^2, A_k = -Im 1/(zeta-eps_k)/pi,
# with no current vertex correction in the CPA (exact correction starts at d^4, crossed terms);
# weak scattering: rho = Omega0 pi w g0/Phi0 [1 + 2(1-2x) d Re F0 + O(d^2)]  (Nordheim),
# g0 = pure DOS per site and spin, Phi0 = (1/N) sum v_x^2 delta(E-eps_k).
# Model calculations use hopping t = 1 and lattice constant a = 1 unless converted.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import ellipkm1
from scipy.optimize import newton
rng = np.random.default_rng(7)
pi = np.pi

def cpa(z, F, x, d, start=None, tol=1e-11):
    eA, eB = (1-x)*d, -x*d
    S = start if start is not None else (-0.05j if z.imag >= 0 else 0.05j)
    for _ in range(3000):
        f = F(z-S)
        tA, tB = (eA-S)/(1-(eA-S)*f), (eB-S)/(1-(eB-S)*f)
        tav = x*tA+(1-x)*tB
        if abs(tav) < tol:
            return S, f, tA, tB
        S = S+tav/(1+tav*f)
    raise RuntimeError("CPA not converged")

def shift(n):
    return np.roll(np.eye(n), 1, axis=1)

# ---- Kubo-Greenwood weight against time propagation of a field pulse (open chain)
n = 30
H0 = -(np.eye(n, k=1)+np.eye(n, k=-1))
H = H0+np.diag((rng.random(n) < 0.3)-0.3)
pos = np.arange(n)-(n-1)/2
en, W = np.linalg.eigh(H)
occ = 1/(np.exp((en+0.3)/0.2)+1)
vel = W.T@(1j*(H0*pos[None, :]-pos[:, None]*H0))@W
E0f, s, om0, dt = 2e-4, 3.0, 1.0, 0.01
lo, hi = np.triu_indices(n, 1)
om = en[hi]-en[lo]
Eom = E0f*s*np.sqrt(2*pi)/2*(np.exp(-s*s*(om-om0)**2/2)+np.exp(-s*s*(om+om0)**2/2))
W_kg = np.sum(2*pi*(occ[lo]-occ[hi])*abs(vel[lo, hi])**2/om*Eom**2)/pi
Uh = (W*np.exp(-0.5j*dt*en))@W.T
U = np.eye(n, dtype=complex)
for tm in np.arange(-21+dt/2, 21, dt):
    field = E0f*np.exp(-tm*tm/(2*s*s))*np.cos(om0*tm)
    U = Uh@(np.exp(-1j*dt*field*pos)[:, None]*(Uh@U))
r0 = (W*occ)@W.T
W_td = 2*np.trace(H@(U@r0@U.conj().T-r0)).real
assert abs(W_td/W_kg-1) < 1e-3
print(f"pulse absorption (t): propagated {W_td:.5e}, Kubo-Greenwood {W_kg:.5e}")

# ---- exact enumeration of all configurations of a ring
def enumerate_avg(Hp, ncell, x, d, z1, z2, Cl, Cr):
    bits = (np.arange(2**ncell)[:, None] >> np.arange(ncell)) & 1
    wt = np.prod(np.where(bits == 1, x, 1-x), axis=1)
    dim = Hp.shape[0]
    V = np.repeat(d*(bits-x), dim//ncell, axis=1)
    M = -Hp[None]-V[:, :, None]*np.eye(dim)[None]
    G1, G2 = np.linalg.inv(M+z1*np.eye(dim)), np.linalg.inv(M+z2*np.eye(dim))
    full = np.einsum('c,cij,cji->', wt, Cl@G1, Cr@G2)/ncell
    a1, a2 = np.einsum('c,cij->ij', wt, G1), np.einsum('c,cij->ij', wt, G2)
    return full, np.trace(Cl@a1@Cr@a2)/ncell, a1[0, 0]

N, x, z1, z2 = 10, 0.3, 0.6+0.5j, 0.4-0.5j
T = shift(N)
Hr, vr = -(T+T.T)+0j, -1j*(T-T.T)
kr = 2*pi*np.arange(N)/N
er = -2*np.cos(kr)
Fr = lambda ze: np.mean(1/(ze-er))
q = 2*pi/N
Cq = np.diag(np.exp(1j*q*np.arange(N)))
def rung(c1, c2, x):
    L = x*c1[2]*c2[2]+(1-x)*c1[3]*c2[3]
    return L/(1+L*c1[1]*c2[1])
def ring_errors(d):
    c1, c2 = cpa(z1, Fr, x, d, tol=1e-14), cpa(z2, Fr, x, d, tol=1e-14)
    a, b = z1-c1[0], z2-c2[0]
    cur, _, Fx = enumerate_avg(Hr, N, x, d, z1, z2, vr, vr)
    den = enumerate_avg(Hr, N, x, d, z1, z2, Cq.conj().T, Cq)[0]
    bub = np.mean(4*np.sin(kr)**2/((a-er)*(b-er)))
    P = np.mean(1/((a+2*np.cos(kr+q))*(b-er)))
    return np.abs([Fx-c1[1], cur-bub, den-P/(1-rung(c1, c2, x)*P), den-P])
orders = np.log2(ring_errors(0.1)/ring_errors(0.05))
assert np.all(abs(orders-np.array([4, 4, 4, 2])) < 0.3)
print(f"ring N={N}, x={x}, z1={z1}, z2={z2} (t); error order in d from d=0.1,0.05:")
print(f"  F {orders[0]:.2f}, current bubble {orders[1]:.2f}, "
      f"density ladder {orders[2]:.2f}, density bubble {orders[3]:.2f}")

g1, g2 = np.linalg.inv(z1*np.eye(N)-Hr), np.linalg.inv(z2*np.eye(N)-Hr)
a_, b_ = g2@vr@g1, g1@vr@g2
crossed = np.sum(a_.T*g1*b_.T*g2+a_.T*b_*(g1*g1.T+g2*g2.T))/N
ds = 0.02
ws = x*(1-x)*ds**2
pairs = [enumerate_avg(Hr, N, x, sg*ds, z1, z2, vr, vr) for sg in (1, -1)]
conn = np.mean([p[0]-p[1] for p in pairs])/ws**2
assert abs(crossed) > 1e-4 and abs(conn/crossed-1) < 1e-2
print(f"exact current vertex part / w^2 = {conn:.5f}, crossed diagrams {crossed:.5f} (t^-4)")

bits = (np.arange(2**N)[:, None] >> np.arange(N)) & 1
wt = np.prod(np.where(bits == 1, x, 1-x), axis=1)
var = N*np.sum(wt*abs((bits-x)@np.exp(3j*q*np.arange(N))/N)**2)
assert abs(var-x*(1-x)) < 1e-12
print(f"N<|V_kk'|^2>/d^2 = {var:.6f}, x(1-x) = {x*(1-x):.6f}")

M = 6
T6 = shift(M)
sz, sy = np.diag([1.0, -1.0]), np.array([[0, -1j], [1j, 0]])
cs, sn = (T6+T6.T)/2, (T6-T6.T)/2j
H2 = np.kron(-np.eye(M)-2*cs, sz)+np.kron(sn, sy)
v2 = np.kron(2*sn, sz)+np.kron(cs, sy)
u1, u2 = 0.7+0.4j, 0.7-0.4j
h1, h2 = np.linalg.inv(u1*np.eye(2*M)-H2), np.linalg.inv(u2*np.eye(2*M)-H2)
one_rung = np.trace((h2@v2@h1)[:2, :2]@(h1@v2@h2)[:2, :2])
pairs = [enumerate_avg(H2, M, x, sg*ds, u1, u2, v2, v2) for sg in (1, -1)]
conn2 = np.mean([p[0]-p[1] for p in pairs])/ws
assert abs(one_rung) > 1e-2 and abs(conn2/one_rung-1) < 1e-2
print(f"two-orbital ring, z=0.7+-0.4i: vertex part / w = {conn2.real:.5f}, "
      f"one rung {one_rung.real:.5f} (t^-2)")

# ---- Ward identity, closed CPA equation, and a band without k -> -k symmetry, d = 2
kk = 2*pi*(np.arange(4000)+0.5)/4000
ea, va = -2*np.cos(kk)-np.cos(2*kk+0.7), 2*np.sin(kk)+2*np.sin(2*kk+0.7)
Fa = lambda ze: np.mean(1/(ze-ea))
c1, c2 = cpa(z1, Fa, x, 2.0, tol=1e-13), cpa(z2, Fa, x, 2.0, tol=1e-13)
Lam, ward = rung(c1, c2, x), (c1[0]-c2[0])/(c1[1]-c2[1])
assert abs(Lam-ward) < 1e-9
assert abs(c1[0]-x*(1-x)*4*c1[1]/(1+(c1[0]+(2*x-1)*2)*c1[1])) < 1e-10
GG = 1/((z1-c1[0]-ea)*(z2-c2[0]-ea))
assert abs(1-Lam*GG.mean()-(z2-z1)/(z2-c2[0]-z1+c1[0])) < 1e-9
src, asym = abs(np.mean(va*GG)), np.max(abs(ea-ea[::-1]))
assert src < 1e-10 and asym > 1
print(f"asymmetric band, d=2: Lambda {Lam:.6f}, dS/dF {ward:.6f} (t^2)")
print(f"  max|eps_k-eps_-k| = {asym:.3f} t, |<vGG>| = {src:.1e}, <|vGG|> = {np.mean(abs(va*GG)):.3f} (1/t)")

# ---- simple cubic lattice: square-lattice Green function (AGM) integrated over k_x
cos_cache = {}
def slab(ze):
    nk = 2**int(np.ceil(np.log2(np.clip(24/ze.imag, 32, 65536))))
    if nk not in cos_cache:
        cos_cache[nk] = np.cos((np.arange(nk)+0.5)*pi/nk)
    c = cos_cache[nk]
    u = ze+2*c
    a, b = np.ones_like(u), np.sqrt(1-16/u**2)
    for _ in range(10):
        a, b = (a+b)/2, np.sqrt(a*b)
    return c, 1/(u*a)
Fc = lambda ze: slab(ze)[1].mean()
def bubble(ze):
    c, G = slab(ze)
    return (-np.mean(4*(1-c*c)*G).imag/ze.imag+np.mean(2*c*G).real)/(2*pi**2)
def grid(L):
    k = 2*pi*np.arange(L)/L
    kx, ky, kz = np.meshgrid(k, k, k, indexing='ij', sparse=True)
    e = -2*(np.cos(kx)+np.cos(ky)+np.cos(kz))
    return e, 4*np.sin(kx)**2+0*e
e3, v3 = grid(80)
ze = -1.3+0.4j
Gk = 1/(ze-e3)
Bsum = np.mean(v3*(Gk.imag/pi)**2)
assert abs(Gk.mean()-Fc(ze)) < 1e-6 and abs(Bsum-bubble(ze)) < 1e-6
print(f"sc, zeta={ze}: B k-sum {Bsum:.7f}, closed form {bubble(ze):.7f}")

# ---- random supercells against CPA on the same k grid.
# The clean 8^3 spectrum has discrete shells: -1.4 sits on one, -1.0 lies between two.
L, d, nsamp = 8, 2.0, 20
zs = np.array([-1.4+0.3j, -1.0+0.3j])
T8, I8 = shift(L), np.eye(L)
hops = [np.kron(T8, np.kron(I8, I8)), np.kron(I8, np.kron(T8, I8)), np.kron(I8, np.kron(I8, T8))]
H3 = -sum(h+h.T for h in hops)
smp = []
for _ in range(nsamp):
    ev, Wv = np.linalg.eigh(H3+np.diag(d*((rng.random(L**3) < x)-x)))
    vsq = sum((Wv.T@((h-h.T)@Wv))**2 for h in hops)/3
    spec = -(1/(zs[:, None]-ev[None, :])).imag/pi
    smp.append(np.sum((spec@vsq)*spec, axis=1)/L**3)
Bsup, Berr = np.mean(smp, axis=0), np.std(smp, axis=0, ddof=1)/np.sqrt(nsamp)
e8, v8 = grid(L)
grid_bubble = lambda y: np.mean(v8*((1/(y-e8)).imag/pi)**2)
B8 = np.array([grid_bubble(z-cpa(z, lambda y: np.mean(1/(y-e8)), x, d)[0]) for z in zs])
B8c = np.array([grid_bubble(z) for z in zs])
print(f"8^3 supercells, {nsamp} samples, x={x}, d={d}, B in units a^2:")
for j, z in enumerate(zs):
    print(f"  z={z}: supercell {Bsup[j]:.5f} +- {Berr[j]:.5f}, CPA {B8[j]:.5f}, "
          f"no disorder {B8c[j]:.5f}")
# tolerance: sampling noise near 1 percent plus crossed diagrams of a few percent
assert np.all(abs(Bsup/B8-1) < 0.05)
assert B8c[0]/B8[0] > 1.5

# ---- filling by contour, pure-band Fermi-level quantities by real quadrature
xg, wg = np.polynomial.legendre.leggauss(16)
th = (xg+1)*pi/4
ynod, wnod = 3*np.tan(th), 3/np.cos(th)**2*wg*pi/4
def filling(mu, x, d, memo):
    tot = 0.0
    for j in range(len(ynod)):
        S, f, _, _ = cpa(mu+1j*ynod[j], Fc, x, d, memo.get(j), tol=1e-10)
        memo[j] = S
        tot += wnod[j]*f.real
    return 0.5+tot/pi
def fermi(x, d, guess, target):
    memo = {}
    return newton(lambda m: filling(m, x, d, memo)-target, guess, x1=guess-0.02, tol=1e-8)
Km1 = lambda p: ellipkm1(max(p, 1e-300))
edge = lambda E: np.arccos(np.clip((-4-E)/2, -1, 1))
g2d = lambda e: Km1(e*e/16)/(2*pi**2)
g0f = lambda E: quad(lambda k: g2d(E+2*np.cos(k)), 0, edge(E))[0]/pi   # valid for -6<E<-2
def re2d(e):
    return 2/(pi*e)*Km1(1-16/e**2) if abs(e) > 4 else np.sign(e)*Km1(1-e*e/16)/(2*pi)
nel = 0.2
E0 = fermi(0.5, 0.0, -3.4, nel/2)
assert -6 < E0 < -2 and abs(quad(g0f, -6, E0)[0]-nel/2) < 1e-6
g0 = g0f(E0)
Phi0 = quad(lambda k: 4*np.sin(k)**2*g2d(E0+2*np.cos(k)), 0, edge(E0))[0]/pi
ReF0 = sum(quad(lambda k: re2d(E0+2*np.cos(k)), p, r, limit=200)[0]
           for p, r in ((0, edge(E0)), (edge(E0), pi)))/pi
Fex = 2*Fc(E0+0.002j)-Fc(E0+0.004j)
assert abs(Fex-(ReF0-1j*pi*g0)) < 1e-4

def ratio(mu, x, d):
    S = cpa(complex(mu), Fc, x, d)[0]
    B = bubble(mu-S)
    return S, B, Phi0/(2*pi*B*pi*x*(1-x)*d*d*g0)
for xx in (0.5, 0.2):
    r = {dd: ratio(E0, xx, dd)[2] for dd in (0.4, -0.4, 0.2, -0.2)}
    even = (4*(r[0.2]+r[-0.2])/2-(r[0.4]+r[-0.4])/2)/3
    odd = (4*(r[0.2]-r[-0.2])/0.4-(r[0.4]-r[-0.4])/0.8)/3
    assert abs(even-1) < 3e-4 and abs(odd-2*(1-2*xx)*ReF0) < 1e-3
    print(f"d->0, x={xx}: rho/rho_N -> {even:.5f}, slope {odd:.5f}, "
          f"2(1-2x)ReF0 = {2*(1-2*xx)*ReF0:.5f} (1/t)")
dn = (filling(E0+0.01, 0.3, 2.0, {})-filling(E0-0.01, 0.3, 2.0, {}))/0.02
assert abs(dn+cpa(complex(E0), Fc, 0.3, 2.0)[1].imag/pi) < 1e-4

# ---- worked example
t, a = 0.02, 5.0
rho_au = sc.hbar*sc.physical_constants['Bohr radius'][0]/sc.e**2*1e8
print(f"example: sc, t = {t} Ha, a = {a} bohr, Omega0 = {a**3:.0f} bohr^3, n = {nel} e/site, T = 0")
print(f"atomic unit of resistivity = {rho_au:.4f} muOhm cm")
print(f"pure band: E_F = {E0*t:.6f} Ha, g0 = {g0/t:.5f} /Ha, Re F0 = {ReF0/t:.4f} /Ha")
vrms = np.sqrt(3*Phi0/g0)*t*a
print(f"pure band: Phi0 = {Phi0*t*a*a:.6f} Ha bohr^2, v_rms = {vrms:.5f} a.u.")
for d in (0.5, 2.0):
    C = a*pi*d*d*g0/Phi0
    print(f"d = {d*t:.3f} Ha: rho_N/(xy) = {C:.4f} a.u. = {C*rho_au:.2f} muOhm cm")
    print("  x   E_F(Ha)   ReS(Ha)   Delta(Ha) B      rho(au) rho(muOhm cm) rho/rho_N 1+skew")
    for xx in (0.1, 0.3, 0.5, 0.7, 0.9):
        mu = fermi(xx, d, E0+xx*(1-xx)*d*d*ReF0, nel/2)
        S, B, r = ratio(mu, xx, d)
        skew = 1+2*(1-2*xx)*d*ReF0
        rho = a/(2*pi*B)
        if d < 1:
            assert abs(r-skew) < 0.06   # remainder is of relative order (d F0)^2
        print(f"  {xx} {mu*t:.6f} {S.real*t:.6f} {-S.imag*t:.6f} {B*a*a:.3f} {rho:.4f} "
              f"{rho*rho_au:.3f} {r:.4f} {skew:.4f}")
        if xx == 0.5:
            tau, born = 1/(2*abs(S.imag)*t), pi*0.25*d*d*g0*t
    print(f"  x=0.5: Born Delta = {born:.6f} Ha, tau = {tau:.1f} a.u., v_rms tau = {vrms*tau:.1f} bohr")
print("column B is in bohr^2; sigma = 2 pi B/Omega0")
print("all good")
```

Printed output:

```
pulse absorption (t): propagated 1.53384e-06, Kubo-Greenwood 1.53377e-06
ring N=10, x=0.3, z1=(0.6+0.5j), z2=(0.4-0.5j) (t); error order in d from d=0.1,0.05:
  F 4.01, current bubble 3.95, density ladder 3.79, density bubble 2.00
exact current vertex part / w^2 = 0.13140-0.28883j, crossed diagrams 0.13143-0.28904j (t^-4)
N<|V_kk'|^2>/d^2 = 0.210000, x(1-x) = 0.210000
two-orbital ring, z=0.7+-0.4i: vertex part / w = -1.53714, one rung -1.53737 (t^-2)
asymmetric band, d=2: Lambda 0.696984-0.042913j, dS/dF 0.696984-0.042913j (t^2)
  max|eps_k-eps_-k| = 1.288 t, |<vGG>| = 1.1e-16, <|vGG|> = 0.826 (1/t)
sc, zeta=(-1.3+0.4j): B k-sum 0.1156918, closed form 0.1156918
8^3 supercells, 20 samples, x=0.3, d=2.0, B in units a^2:
  z=(-1.4+0.3j): supercell 0.08763 +- 0.00029, CPA 0.08847, no disorder 0.30768
  z=(-1+0.3j): supercell 0.06443 +- 0.00043, CPA 0.06513, no disorder 0.07185
d->0, x=0.5: rho/rho_N -> 0.99998, slope 0.00000, 2(1-2x)ReF0 = -0.00000 (1/t)
d->0, x=0.2: rho/rho_N -> 1.00001, slope -0.35339, 2(1-2x)ReF0 = -0.35339 (1/t)
example: sc, t = 0.02 Ha, a = 5.0 bohr, Omega0 = 125 bohr^3, n = 0.2 e/site, T = 0
atomic unit of resistivity = 21.7398 muOhm cm
pure band: E_F = -0.064852 Ha, g0 = 3.32719 /Ha, Re F0 = -14.7246 /Ha
pure band: Phi0 = 0.070977 Ha bohr^2, v_rms = 0.25298 a.u.
d = 0.010 Ha: rho_N/(xy) = 1.8408 a.u. = 40.02 muOhm cm
  x   E_F(Ha)   ReS(Ha)   Delta(Ha) B      rho(au) rho(muOhm cm) rho/rho_N 1+skew
  0.1 -0.064972 -0.000124 0.000075 151.475 0.1313 2.855 0.7927 0.7644
  0.3 -0.065145 -0.000299 0.000194 58.363 0.3409 7.410 0.8818 0.8822
  0.5 -0.065218 -0.000368 0.000258 43.765 0.4546 9.882 0.9877 1.0000
  0.7 -0.065175 -0.000318 0.000245 46.166 0.4309 9.368 1.1147 1.1178
  0.9 -0.064998 -0.000139 0.000119 94.744 0.2100 4.565 1.2674 1.2356
  x=0.5: Born Delta = 0.000261 Ha, tau = 1937.1 a.u., v_rms tau = 490.0 bohr
d = 0.040 Ha: rho_N/(xy) = 29.4535 a.u. = 640.32 muOhm cm
  x   E_F(Ha)   ReS(Ha)   Delta(Ha) B      rho(au) rho(muOhm cm) rho/rho_N 1+skew
  0.1 -0.066322 -0.001572 0.000636 17.799 1.1177 24.299 0.4216 0.0576
  0.3 -0.068780 -0.004175 0.002010 5.657 3.5169 76.457 0.5686 0.5288
  0.5 -0.070349 -0.005722 0.003478 3.269 6.0860 132.308 0.8265 1.0000
  0.7 -0.070478 -0.005433 0.004729 2.381 8.3570 181.681 1.3511 1.4712
  0.9 -0.067871 -0.001923 0.003660 3.004 6.6225 143.972 2.4983 1.9424
  x=0.5: Born Delta = 0.004181 Ha, tau = 143.8 a.u., v_rms tau = 36.4 bohr
column B is in bohr^2; sigma = 2 pi B/Omega0
all good
```
